# Linear Andreev levels in a long, perfectly transparent ballistic junction: a numerical check

```python
# Result under test: Andreev levels of a long, perfectly transparent junction,
#   E = (pi*hbar*v/L) * (m + 1/2 + s*phi/(2*pi)),  L >> xi,  |E| << gap,
# and its finite-length form with L replaced by L + xi, xi = hbar*v/gap.
# L: normal length; v: Fermi velocity; phi: right minus left phase;
# s = +1 / -1: right / left moving electron; m: any integer.
# With e = E/gap and lam = L/xi the full condition is
#   lam*e + arcsin(e) = theta,  theta = pi*(m + 1/2) + s*phi/2.
# Independent road: diagonalization of a lattice Bogoliubov-de Gennes
# Hamiltonian that keeps the second derivative and normal reflection.
# Energies in meV, lengths in nm.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.optimize import brentq
from scipy import constants as const

pi = np.pi
density_cm2 = 5e11
mass_ratio = 0.03
gap = 1.0
length = 4000.0
mobility_cm2 = 1e6
temperature = 0.1
gap_rise = 200.0
lattice_step = 2.0
lead_length = 3000.0

k_si = np.sqrt(2 * pi * density_cm2 * 1e4)
v_si = const.hbar * k_si / (mass_ratio * const.m_e)
k_fermi = k_si * 1e-9
hbar_v = const.hbar * v_si / const.e * 1e12
fermi_energy = hbar_v * k_fermi / 2
xi = hbar_v / gap
lam = length / xi


def lattice_levels(norm_length, phi, count=8, reflection=0.0,
                   rise=0.0, k_x=k_fermi):
    """Levels nearest zero, their vectors, and the normal-region mask."""
    hv = hbar_v * k_x / k_fermi
    hop = hv / (2 * lattice_step * np.sin(k_x * lattice_step))
    n_norm = int(round(norm_length / lattice_step))
    n_lead = int(round(lead_length / lattice_step))
    n = n_norm + 2 * n_lead
    x = (np.arange(n) - n_lead + 0.5) * lattice_step
    depth = np.maximum(-x, x - norm_length)
    size = np.where(depth > 0, gap, 0.0)
    if rise > 0:
        size = size * np.tanh(np.maximum(depth, 0) / rise)
    pair = size * np.exp(1j * phi * (x > norm_length))
    onsite = np.full(n, 2 * hop * np.cos(k_x * lattice_step))
    # single-site barrier with the requested reflection probability
    onsite[n // 2] += hv / lattice_step * np.sqrt(
        reflection / (1 - reflection))
    side = np.full(n - 1, -hop)
    h = sp.diags([side, onsite, side], [-1, 0, 1])
    s_x = np.array([[0, 1], [1, 0]], dtype=complex)
    s_y = np.array([[0, -1j], [1j, 0]])
    s_z = np.diag([1.0 + 0j, -1.0])
    ham = (sp.kron(h, s_z) + sp.kron(sp.diags(pair.real), s_x)
           - sp.kron(sp.diags(pair.imag), s_y)).tocsc()
    start = np.random.default_rng(1).normal(size=2 * n).astype(complex)
    energy, vec = eigsh(ham, k=count, sigma=0.0, v0=start)
    order = np.argsort(energy)
    return energy[order], vec[:, order], depth < 0


def root(theta, ratio):
    """Scaled energy from the full quantization condition."""
    return brentq(lambda e: ratio * e + np.arcsin(e) - theta,
                  -1, 1, xtol=1e-15, rtol=1e-14)


def all_thetas(phi, ratio):
    values = [pi * (m + 0.5) + s * phi / 2
              for m in range(-12, 12) for s in (1, -1)]
    return np.array(sorted(t for t in values if abs(t) < ratio + pi / 2))


def positive(energies):
    return np.sort(energies[energies > 0])


spacing_simple = pi * hbar_v / length
spacing = pi * hbar_v / (length + xi)

# Bounds and cubic correction of the root
for ratio in (0.5, 3.0, lam, 50.0):
    for theta in np.linspace(0.05, 0.99, 9) * (ratio + pi / 2):
        e = root(theta, ratio)
        assert theta / (ratio + pi / 2) <= e <= theta / (ratio + 1)
small = 0.5
cubic = root(small, lam) - small / (lam + 1)
assert abs(cubic / (-small**3 / (6 * (lam + 1)**4)) - 1) < 0.01

# Subgap levels at three phases, from the lattice and from the roots
phases = np.array([0.25, 0.5, 0.75]) * pi
lowest = []
worst = 0.0
for phi in phases:
    energy, vec, normal = lattice_levels(length, phi, count=14)
    predicted = gap * np.array([root(t, lam) for t in all_thetas(phi, lam)])
    found = energy[abs(energy) < 0.8 * gap]
    predicted = predicted[abs(predicted) < 0.8 * gap]
    assert len(found) == len(predicted)
    worst = max(worst, np.max(abs(found - predicted)) / spacing)
    lowest.append(positive(energy)[0])
    if phi == phases[1]:
        table_lattice = positive(found)
        first = np.where(energy > 0)[0][0]
        direction = []
        for index in (first, first + 1):
            u = vec[:, index].reshape(-1, 2)[normal, 0]
            flow = np.sum(np.imag(np.conj(u[:-1]) * u[1:]))
            direction.append(flow / np.sum(abs(u)**2)
                             / np.sin(k_fermi * lattice_step))
        weight = np.sum(abs(vec[:, first].reshape(-1, 2))**2, axis=1)
        lead_weight = np.sum(weight[~normal]) / np.sum(weight)
        e_first = energy[first] / gap
assert worst < 0.01
assert direction[0] < -0.98 and direction[1] > 0.98
lead_formula = 1 / (1 + lam * np.sqrt(1 - e_first**2))
assert abs(lead_weight / lead_formula - 1) < 0.03

# Linearity in phase and its slope
lowest = np.array(lowest)
slope = (lowest[2] - lowest[0]) / (phases[2] - phases[0])
slope_formula = -hbar_v / (2 * (length + xi))
assert abs(lowest[1] / (0.5 * (lowest[0] + lowest[2])) - 1) < 0.01
assert abs(slope / slope_formula - 1) < 0.01

# Length law: at phi = pi/2 the lowest positive level's negative partner
# and the second positive level lie on one branch
length_rows = []
for test_length in (2000.0, 4000.0, 8000.0):
    p = positive(lattice_levels(test_length, pi / 2)[0])
    gap_on_branch = p[0] + p[1]
    scaled = gap_on_branch * (test_length + xi) / (pi * hbar_v)
    plain = gap_on_branch * test_length / (pi * hbar_v)
    length_rows.append((test_length, gap_on_branch, plain, scaled))
    assert abs(scaled - 1) < 0.015

# Crossing at phi = pi, clean and with a barrier
clean_cross = np.min(abs(lattice_levels(length, pi)[0]))
assert clean_cross < 0.02 * spacing
mean_free_path = const.hbar * k_si * mobility_cm2 * 1e-4 / const.e * 1e9
disorder_reflection = length / (2 * mean_free_path)
barrier_rows = []
for refl in (0.01, disorder_reflection):
    opened = np.min(abs(lattice_levels(length, pi, reflection=refl)[0]))
    formula = hbar_v * np.sqrt(refl) / (length + xi)
    # the interfaces' own weak reflection may add to or subtract from it;
    # the formula is first order in sqrt(refl)
    assert abs(opened - formula) < clean_cross + 0.06 * formula
    barrier_rows.append((refl, opened, formula))

# Gap that recovers gradually inside the leads
smooth = np.array([positive(lattice_levels(length, p, rise=gap_rise)[0])[0]
                   for p in (phases[0], phases[2])])
effective = hbar_v * (pi - phases[[0, 2]]) / (2 * smooth)
assert abs(effective[0] / effective[1] - 1) < 0.01
assert np.all(effective > length + xi)

# Oblique mode at 45 degrees
cosine = np.cos(pi / 4)
p = positive(lattice_levels(length, pi / 2, k_x=k_fermi * cosine)[0])
oblique = p[0] + p[1]
oblique_formula = pi * hbar_v * cosine / (length + xi * cosine)
assert abs(oblique / oblique_formula - 1) < 0.015

thermal = const.k * temperature / const.e * 1e3
to_ghz = const.e * 1e-3 / const.h * 1e-9

print(f"sheet density            {density_cm2:.1e} cm^-2")
print(f"effective mass           {mass_ratio:.3f} m0")
print(f"induced gap              {gap:.2f} meV")
print(f"normal length L          {length:.0f} nm")
print(f"Fermi wave number        {k_fermi:.4f} nm^-1")
print(f"Fermi velocity           {v_si:.3e} m/s")
print(f"hbar*v                   {hbar_v:.1f} meV nm")
print(f"Fermi energy             {fermi_energy:.1f} meV")
print(f"gap / Fermi energy       {gap / fermi_energy:.4f}")
print(f"coherence length xi      {xi:.1f} nm")
print(f"L / xi                   {lam:.3f}")
print(f"spacing, pi*hbar*v/L     {spacing_simple:.4f} meV"
      f" = {spacing_simple * to_ghz:.1f} GHz")
print(f"spacing, with L+xi       {spacing:.4f} meV"
      f" = {spacing * to_ghz:.1f} GHz")
print("Positive levels at phi = pi/2, in meV:")
print("  theta   root     lattice  L+xi law  L law")
positive_thetas = [t for t in all_thetas(pi / 2, lam) if t > 0]
for theta, lattice_value in zip(positive_thetas, table_lattice):
    print(f"  {theta:.4f}  {gap * root(theta, lam):.5f}  {lattice_value:.5f}"
          f"  {gap * theta / (lam + 1):.5f}   {gap * theta / lam:.5f}")
print("Lowest positive level against phase, in meV:")
for phi, value in zip(phases, lowest):
    linear = hbar_v * (pi - phi) / (2 * (length + xi))
    print(f"  phi/pi {phi / pi:.2f}: lattice {value:.5f}, L+xi law {linear:.5f}")
print(f"slope, lattice           {slope:.5f} meV/rad")
print(f"slope, L+xi law          {slope_formula:.5f} meV/rad")
print(f"largest lattice-root gap {worst:.5f} of the L+xi spacing")
print(f"electron direction, levels 1 and 2: {direction[0]:.4f},"
      f" {direction[1]:.4f}")
print(f"weight in leads, level 1: lattice {lead_weight:.4f},"
      f" formula {lead_formula:.4f}")
print("Lattice branch spacing S against length:")
for row in length_rows:
    print(f"  L {row[0]:.0f} nm: S {row[1]:.5f} meV,"
          f" S*L/(pi hbar v) {row[2]:.4f}, S*(L+xi)/(pi hbar v) {row[3]:.4f}")
print("Neglected effects:")
print(f"clean level at phi=pi    {clean_cross:.6f} meV (lattice)")
print(f"mobility                 {mobility_cm2:.1e} cm2/Vs")
print(f"transport mean free path {mean_free_path:.0f} nm")
for row in barrier_rows:
    print(f"  R {row[0]:.4f}: level at phi=pi {row[1]:.5f} meV (lattice),"
          f" {row[2]:.5f} meV (formula)")
print(f"gap recovery length      {gap_rise:.0f} nm")
print(f"effective length then    {effective[0]:.0f} nm at phi=0.25pi,"
      f" {effective[1]:.0f} nm at 0.75pi")
print(f"sharp-gap value L+xi     {length + xi:.0f} nm")
print(f"45-degree mode spacing   {oblique:.4f} meV (lattice),"
      f" {oblique_formula:.4f} meV (formula)")
print(f"temperature              {temperature:.2f} K")
print(f"thermal energy kT        {thermal:.5f} meV")
print(f"L+xi spacing / kT        {spacing / thermal:.1f}")
print("checks complete")
```

It prints:

```
sheet density            5.0e+11 cm^-2
effective mass           0.030 m0
induced gap              1.00 meV
normal length L          4000 nm
Fermi wave number        0.1772 nm^-1
Fermi velocity           6.840e+05 m/s
hbar*v                   450.2 meV nm
Fermi energy             39.9 meV
gap / Fermi energy       0.0251
coherence length xi      450.2 nm
L / xi                   8.885
spacing, pi*hbar*v/L     0.3536 meV = 85.5 GHz
spacing, with L+xi       0.3178 meV = 76.8 GHz
Positive levels at phi = pi/2, in meV:
  theta   root     lattice  L+xi law  L law
  0.7854  0.07945  0.07944  0.07945   0.08840
  2.3562  0.23813  0.23813  0.23836   0.26519
  3.9270  0.39614  0.39613  0.39727   0.44198
  5.4978  0.55285  0.55284  0.55618   0.61878
  7.0686  0.70717  0.70713  0.71509   0.79557
Lowest positive level against phase, in meV:
  phi/pi 0.25: lattice 0.11914, L+xi law 0.11918
  phi/pi 0.50: lattice 0.07944, L+xi law 0.07945
  phi/pi 0.75: lattice 0.03973, L+xi law 0.03973
slope, lattice           -0.05055 meV/rad
slope, L+xi law          -0.05058 meV/rad
largest lattice-root gap 0.00014 of the L+xi spacing
electron direction, levels 1 and 2: -1.0004, 1.0020
weight in leads, level 1: lattice 0.1014, formula 0.1015
Lattice branch spacing S against length:
  L 2000 nm: S 0.57446 meV, S*L/(pi hbar v) 0.8123, S*(L+xi)/(pi hbar v) 0.9952
  L 4000 nm: S 0.31757 meV, S*L/(pi hbar v) 0.8981, S*(L+xi)/(pi hbar v) 0.9992
  L 8000 nm: S 0.16736 meV, S*L/(pi hbar v) 0.9466, S*(L+xi)/(pi hbar v) 0.9999
Neglected effects:
clean level at phi=pi    0.000666 meV (lattice)
mobility                 1.0e+06 cm2/Vs
transport mean free path 11667 nm
  R 0.0100: level at phi=pi 0.01065 meV (lattice), 0.01012 meV (formula)
  R 0.1714: level at phi=pi 0.04330 meV (lattice), 0.04189 meV (formula)
gap recovery length      200 nm
effective length then    4684 nm at phi=0.25pi, 4683 nm at 0.75pi
sharp-gap value L+xi     4450 nm
45-degree mode spacing   0.2315 meV (lattice), 0.2316 meV (formula)
temperature              0.10 K
thermal energy kT        0.00862 meV
L+xi spacing / kT        36.9
checks complete
```
